# Akhiezer Estimate of the Frequency–Quality Product of Silicon, with First Corrections: a program that tests the result

```python
"""Akhiezer estimate of the frequency-quality product of silicon.

Result under test, for a sound wave of angular frequency w = 2 pi f:
    1/Q = (C T G^2 / M) w tau / (1 + w^2 tau^2)
    f Q = M / (2 pi C T G^2 tau)      when w tau << 1
C: phonon heat capacity per volume, T: temperature, M = rho v^2: modulus,
tau: phonon relaxation time, G^2 = <g^2> - <g>^2: heat-capacity-weighted
variance of the mode Grueneisen parameters g.
Heat flow in a longitudinal wave adds, for small w D / v^2,
    1/Q_th = (C T <g>^2 / M) w D / v^2,   D = thermal diffusivity.
"""
import numpy as np
from scipy import constants as const


# ---- Part 1: driven phonon gas, units hbar = k_B = T = tau = 1 ----
def bose(freq, temp):
    return 1.0 / np.expm1(freq / temp)


def local_temperature(freq, occ):
    """Temperature at which the Bose gas has the energy of occ."""
    energy = np.dot(freq, occ)
    temp = 1.0
    for _ in range(5):
        n_eq = bose(freq, temp)
        heat_cap = np.sum((freq / temp) ** 2 * n_eq * (n_eq + 1.0))
        temp += (energy - np.dot(freq, n_eq)) / heat_cap
    return temp


def drive_gas(freq0, grun, omega, strain0, cycles=5, steps=400):
    """Return work done and energy gained in the last strain cycle."""
    dt = 2 * np.pi / omega / steps

    def strained(t):
        return freq0 * (1.0 - grun * strain0 * np.sin(omega * t))

    def rate(t, occ):
        freq = strained(t)
        return bose(freq, local_temperature(freq, occ)) - occ

    occ = bose(freq0, 1.0)
    power, energies = [], []
    for i in range(cycles * steps + 1):
        t = i * dt
        if i >= (cycles - 1) * steps:
            stress = -np.sum(freq0 * grun * occ)
            power.append(stress * strain0 * omega * np.cos(omega * t))
            energies.append(np.dot(strained(t), occ))
        k1 = rate(t, occ)
        k2 = rate(t + dt / 2, occ + dt / 2 * k1)
        k3 = rate(t + dt / 2, occ + dt / 2 * k2)
        k4 = rate(t + dt, occ + dt * k3)
        occ = occ + dt / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
    power = np.array(power)
    work = dt * np.sum((power[1:] + power[:-1]) / 2)
    return work, energies[-1] - energies[0]


mode_freq = np.array([0.4, 0.9, 1.3, 2.0, 2.8, 3.5])
mode_grun = np.array([1.1, -0.6, 0.8, 0.3, 1.4, -0.2])
n_mode = bose(mode_freq, 1.0)
mode_cap = mode_freq ** 2 * n_mode * (n_mode + 1.0)
cap_total = mode_cap.sum()
mean_grun = np.dot(mode_cap, mode_grun) / cap_total
mean_square = np.dot(mode_cap, mode_grun ** 2) / cap_total
variance = mean_square - mean_grun ** 2
strain_amp = 1e-3

print("Six-mode phonon gas (hbar = k_B = T = tau = 1)")
print(f"  mean Grueneisen parameter      = {mean_grun:.4f}")
print(f"  mean square                    = {mean_square:.4f}")
print(f"  variance                       = {variance:.4f}")
print("  loss per cycle / strain amplitude squared:")
for omega_tau in (0.1, 0.3, 1.0, 2.0):
    work, gain = drive_gas(mode_freq, mode_grun, omega_tau, strain_amp,
                           cycles=8 if omega_tau > 1 else 5)
    predicted = (np.pi * cap_total * variance * strain_amp ** 2
                 * omega_tau / (1 + omega_tau ** 2))
    assert abs(work / predicted - 1) < 5e-3
    assert abs(gain / work - 1) < 5e-3
    print(f"    omega*tau = {omega_tau:.1f}: simulated "
          f"{work / strain_amp**2:.4f}, formula "
          f"{predicted / strain_amp**2:.4f}")

# Equal Grueneisen parameters: the gas only changes its temperature.
equal_work, _ = drive_gas(mode_freq, np.full(6, 0.5), 1.0, strain_amp)
naive_loss = np.pi * cap_total * 0.5 ** 2 * strain_amp ** 2 / 2
assert abs(equal_work) < 1e-6 * naive_loss
print(f"  equal parameters: |loss| / (loss if mean square were used)"
      f" = {abs(equal_work) / naive_loss:.0e}")

# ---- Part 2: silicon, rough inputs in SI units ----
temperature = 300.0
density = 2.3e3
speed = 8.4e3
heat_capacity = 1.6e6
conductivity = 150.0
tau = 10e-12
grun_spread = 0.5
grun_mean = 0.5
atomic_mass = 28 * const.atomic_mass

modulus = density * speed ** 2
thermal_scale = heat_capacity * temperature
coupling = thermal_scale / modulus
diffusivity = conductivity / heat_capacity
classical_capacity = 3 * density / atomic_mass * const.k
assert heat_capacity < classical_capacity


def akhiezer_fq(spread, lifetime):
    return modulus / (2 * np.pi * thermal_scale * spread ** 2 * lifetime)


def decay_q(frequency, spread, mean):
    """Q from the complex eigenfrequency of a freely decaying wave.

    Variables: strain, scaled velocity, temperature change / T, and the
    strain to which the phonon occupations have so far relaxed.
    Time is scaled by the undamped angular frequency.
    """
    omega = 2 * np.pi * frequency
    diffusion = diffusivity * omega / speed ** 2
    relax = 1.0 / (omega * tau)
    matrix = np.array([
        [0.0, 1.0, 0.0, 0.0],
        [-1.0, 0.0, coupling * mean, coupling * spread ** 2],
        [0.0, -mean, -diffusion, 0.0],
        [relax, 0.0, 0.0, -relax]])
    values = np.linalg.eigvals(matrix)
    wave = values[np.argmax(values.imag)]
    return wave.imag / (-2 * wave.real)


f_test = 1e9
omega_test = 2 * np.pi * f_test
x = omega_test * tau
inverse_q_akh = coupling * grun_spread ** 2 * x / (1 + x ** 2)
inverse_q_th = coupling * grun_mean ** 2 * omega_test * diffusivity / speed**2
q_akh = decay_q(f_test, grun_spread, 0.0)
q_th = decay_q(f_test, 0.0, grun_mean)
q_both = decay_q(f_test, grun_spread, grun_mean)
assert abs(q_akh * inverse_q_akh - 1) < 5e-3
assert abs(q_th * inverse_q_th - 1) < 5e-3
assert abs(q_both * (inverse_q_akh + inverse_q_th) - 1) < 5e-3

fq = akhiezer_fq(grun_spread, tau)
loss_ratio = (grun_mean / grun_spread) ** 2 * diffusivity / (speed**2 * tau)
fq_total = fq / (1 + loss_ratio)
for frequency in (1e8, 1e9):
    # The neglected factor 1 + (w tau)^2 is 1.004 at 1 GHz.
    assert abs(frequency * decay_q(frequency, grun_spread, 0.0) / fq - 1) < 1e-2
    assert abs(frequency * decay_q(frequency, grun_spread, grun_mean)
               / fq_total - 1) < 1e-2
assert 10 ** 12.5 < fq_total < 10 ** 13.5

fq_low = akhiezer_fq(0.7, 20e-12)
fq_high = akhiezer_fq(0.35, 5e-12)

print("Silicon, rough inputs")
print(f"  temperature                    = {temperature:.0f} K")
print(f"  density                        = {density:.1e} kg/m^3")
print(f"  longitudinal sound speed       = {speed:.1e} m/s")
print(f"  heat capacity per volume C     = {heat_capacity:.1e} J/(m^3 K)")
print(f"  classical limit 3 n k_B        = {classical_capacity:.2e} J/(m^3 K)")
print(f"  thermal conductivity           = {conductivity:.0f} W/(m K)")
print(f"  phonon relaxation time tau     = {tau * 1e12:.0f} ps")
print(f"  Grueneisen spread              = {grun_spread:.2f}")
print(f"  Grueneisen mean (allowance)    = {grun_mean:.2f}")
print("Silicon, results")
print(f"  modulus M = rho v^2            = {modulus:.3e} Pa")
print(f"  C T                            = {thermal_scale:.2e} J/m^3")
print(f"  C T spread^2 / M               = {coupling * grun_spread**2:.2e}")
print(f"  thermal diffusivity D          = {diffusivity:.2e} m^2/s")
print(f"  D / v^2                        = {diffusivity/speed**2*1e12:.2f} ps")
print(f"  f Q, Akhiezer loss alone       = {fq:.2e} Hz")
print(f"  heat-flow loss / Akhiezer loss = {loss_ratio:.3f}")
print(f"  f Q, both losses               = {fq_total:.2e} Hz")
print(f"  omega*tau at 1 GHz             = {x:.4f}")
print(f"  frequency where omega*tau = 1  = {1/(2*np.pi*tau)/1e9:.1f} GHz")
print(f"  Q at 1 GHz, Akhiezer, decay    = {q_akh:.3e}")
print(f"  Q at 1 GHz, heat flow, decay   = {q_th:.3e}")
print(f"  Q at 1 GHz, both, decay        = {q_both:.3e}")
print(f"  f Q at 0.1 GHz, both, decay    = "
      f"{1e8 * decay_q(1e8, grun_spread, grun_mean):.2e} Hz")
print(f"  f Q, spread 0.70, tau 20 ps    = {fq_low:.1e} Hz (Akhiezer)")
print(f"  f Q, spread 0.35, tau 5 ps     = {fq_high:.1e} Hz (Akhiezer)")
print("PASS")
```

It prints:

```
Six-mode phonon gas (hbar = k_B = T = tau = 1)
  mean Grueneisen parameter      = 0.4755
  mean square                    = 0.7254
  variance                       = 0.4993
  loss per cycle / strain amplitude squared:
    omega*tau = 0.1: simulated 0.6911, formula 0.6911
    omega*tau = 0.3: simulated 1.9212, formula 1.9212
    omega*tau = 1.0: simulated 3.4902, formula 3.4901
    omega*tau = 2.0: simulated 2.7921, formula 2.7921
  equal parameters: |loss| / (loss if mean square were used) = 1e-13
Silicon, rough inputs
  temperature                    = 300 K
  density                        = 2.3e+03 kg/m^3
  longitudinal sound speed       = 8.4e+03 m/s
  heat capacity per volume C     = 1.6e+06 J/(m^3 K)
  classical limit 3 n k_B        = 2.05e+06 J/(m^3 K)
  thermal conductivity           = 150 W/(m K)
  phonon relaxation time tau     = 10 ps
  Grueneisen spread              = 0.50
  Grueneisen mean (allowance)    = 0.50
Silicon, results
  modulus M = rho v^2            = 1.623e+11 Pa
  C T                            = 4.80e+08 J/m^3
  C T spread^2 / M               = 7.39e-04
  thermal diffusivity D          = 9.38e-05 m^2/s
  D / v^2                        = 1.33 ps
  f Q, Akhiezer loss alone       = 2.15e+13 Hz
  heat-flow loss / Akhiezer loss = 0.133
  f Q, both losses               = 1.90e+13 Hz
  omega*tau at 1 GHz             = 0.0628
  frequency where omega*tau = 1  = 15.9 GHz
  Q at 1 GHz, Akhiezer, decay    = 2.160e+04
  Q at 1 GHz, heat flow, decay   = 1.622e+05
  Q at 1 GHz, both, decay        = 1.907e+04
  f Q at 0.1 GHz, both, decay    = 1.90e+13 Hz
  f Q, spread 0.70, tau 20 ps    = 5.5e+12 Hz (Akhiezer)
  f Q, spread 0.35, tau 5 ps     = 8.8e+13 Hz (Akhiezer)
PASS
```
